\section*{Current, voltage and thickness of a collisional radiofrequency sheath}

\section*{The problem}

A plane electrode at $x=s$ faces a plasma whose edge is at $x=0$. A radiofrequency (rf) current of amplitude $J_0$ per area and angular frequency $\omega$ crosses the sheath between them. Positive ions of charge $e$ and mass $M$ carry a constant current density $J_i$ to the electrode and collide by charge exchange with a constant mean free path $\lambda$. We seek the relation between $J_i$, the time-averaged sheath voltage $V$ and the thickness $s$.

The model assumes the following.
\begin{itemize}
\item The electron temperature $T_e$, in energy units, is far below $eV$. The electrons then end at a sharp edge $x_e(t)$, which sweeps from $0$ to $s$ and back in each period. Where electrons are present, the field vanishes.
\item The ions are too slow to follow the rf field and feel its time average $\bar E(x)$. The ion density $n(x)$ is therefore static.
\item Charge exchange replaces a moving ion by one at rest. The gas is cold, and no ions are produced by ionization in the sheath.
\item $J_i\ll J_0$, and $\lambda\ll s$ except in part (f).
\end{itemize}
The field is positive when it points towards the electrode. SI formulas are used.

\section*{(a) How fast do the ions drift?}

\emph{Find the mean ion speed $u$ in a uniform field $E$, and the energy distribution of the ion flux.}

\textbf{Solution.} After a collision the ion starts from rest with acceleration $a=eE/M$, so $v=at$. It collides at the rate $v/\lambda$. The probability $S$ of having had no collision obeys $dS/dt=-(at/\lambda)S$, hence
\begin{equation}
S(t)=e^{-at^2/2\lambda},\qquad \int_0^\infty S\,dt=\sqrt{\frac{\pi\lambda}{2a}},\qquad \int_0^\infty at\,S\,dt=\lambda .
\end{equation}
In a steady state the number of ions whose last collision lies a time $t$ back is proportional to $S(t)$. The mean speed is the ratio of the two integrals:
\begin{equation}
u=\lambda\sqrt{\frac{2a}{\pi\lambda}}=\sqrt{\frac{2e\lambda E}{\pi M}} .
\label{drift}
\end{equation}
The drift speed grows as $\sqrt E$ because faster ions collide more often.

Since $dv=a\,dt$, the speed distribution is proportional to $e^{-v^2/2a\lambda}$. The flux carries an extra factor $v$, and $v\,dv=d\varepsilon/M$ with $\varepsilon=Mv^2/2$. The flux is therefore distributed as $e^{-\varepsilon/(e\lambda E)}d\varepsilon$, with mean energy $e\lambda E$. In a sheath this holds locally, where the field changes little over $\lambda$.

\section*{(b) What mean field do the ions feel?}

\emph{Express $\bar E$ through the phase at which the electron edge passes $x$.}

\textbf{Solution.} For $x>x_e$ Gauss's law gives $\varepsilon_0E=e\int_{x_e}^{x}n\,dx'$. The displacement current towards the electrode is then $\varepsilon_0\,\partial E/\partial t=-e\,n(x_e)\,\dot x_e$. Count the rf current as positive towards the plasma and write it as $J_0\sin\omega t$. With $J_i$ neglected,
\begin{equation}
e\,n(x_e)\,\frac{dx_e}{dt}=J_0\sin\omega t .
\end{equation}
With $x_e=0$ at $t=0$ and $A=J_0/\omega$, integration gives
\begin{equation}
e\int_0^{x_e}n\,dx=A(1-\cos\omega t).
\end{equation}
Let $\phi(x)\in[0,\pi]$ be the value of $\omega t$ at which the outgoing edge passes $x$. The ion charge between $0$ and $x$ is $A(1-\cos\phi)$, and $x$ is free of electrons while $|\omega t|<\phi$. Subtracting the charge that is still neutralized,
\begin{equation}
E(x,t)=\frac{A}{\varepsilon_0}(\cos\omega t-\cos\phi),\qquad |\omega t|<\phi,
\label{field}
\end{equation}
and $E=0$ for the rest of the period. The average is
\begin{equation}
\bar E=\frac{A}{2\pi\varepsilon_0}\int_{-\phi}^{\phi}(\cos\theta-\cos\phi)\,d\theta=\frac{A}{\pi\varepsilon_0}\,g(\phi),\qquad g=\sin\phi-\phi\cos\phi .
\end{equation}
At the electrode $\phi=\pi$ and $g=\pi$, so $\bar E(s)=A/\varepsilon_0$.

\section*{(c) What is the ion profile?}

\emph{Find $dx/d\phi$ and the behaviour of $n$ near the plasma edge.}

\textbf{Solution.} Differentiating the charge $A(1-\cos\phi)$ gives $e\,n\,dx/d\phi=A\sin\phi$. The ion current is conserved, so $en=J_i/u$. With $u$ from (\ref{drift}) taken at the mean field,
\begin{equation}
\frac{dx}{d\phi}=\frac{A\,u}{J_i}\sin\phi=K\sin\phi\,\sqrt{g},\qquad K=\frac{A}{J_i}\sqrt{\frac{2e\lambda A}{\pi^2\varepsilon_0M}} .
\label{profile}
\end{equation}
For small $\phi$, $g\simeq\phi^3/3$, so $dx/d\phi\propto\phi^{5/2}$ and $x\propto\phi^{7/2}$. Hence $\bar E\propto x^{6/7}$ and $n\propto g^{-1/2}\propto x^{-3/7}$. The density diverges at the edge, because the drift law gives zero speed in zero field. The divergence is integrable, so the charge and the thickness stay finite.

\section*{(d) What is the current--voltage--thickness law?}

\emph{Eliminate $A$ between $s$ and $V$. Compare the result with a static sheath that contains no electrons.}

\textbf{Solution.} Define $I_m=\int_0^\pi\sin\phi\,g^{m/2}\,d\phi$. Numerical quadrature gives $I_1=1.9486$ and $I_3=3.1528$. From (\ref{profile}),
\begin{equation}
s=KI_1,\qquad V=\int_0^s\bar E\,dx=\frac{AK}{\pi\varepsilon_0}I_3 .
\end{equation}
Their ratio fixes $A$:
\begin{equation}
A=\pi\varepsilon_0\,\frac{I_1}{I_3}\,\frac{V}{s}.
\label{A}
\end{equation}
Solving $s=KI_1$ for the ion current and inserting $A$,
\begin{align}
J_i&=\frac{I_1}{s}\,A^{3/2}\sqrt{\frac{2e\lambda}{\pi^2\varepsilon_0M}}
=\frac{I_1}{s}\left(\pi\varepsilon_0\frac{I_1}{I_3}\frac Vs\right)^{3/2}\frac{1}{\pi\sqrt{\varepsilon_0}}\sqrt{\frac{2e\lambda}{M}}\nonumber\\
&=C\,\varepsilon_0\sqrt{\frac{2e}{M}}\;\frac{\lambda^{1/2}V^{3/2}}{s^{5/2}},\qquad
C=\sqrt\pi\,\frac{I_1^{5/2}}{I_3^{3/2}}=1.678 .
\label{law}
\end{align}
The frequency drops out at fixed $V$ and $J_i$; it enters through $J_0=\omega A$. Solved for the thickness, the law reads $s\propto\lambda^{1/5}V^{3/5}J_i^{-2/5}M^{-1/5}$.

In the static sheath $dE/dx=J_i/(\varepsilon_0u)$ with $u=\beta\sqrt E$ and $\beta=\sqrt{2e\lambda/\pi M}$. Integrating $\sqrt E\,dE=(J_i/\varepsilon_0\beta)\,dx$ from $E(0)=0$, and then integrating $E$,
\begin{equation}
E=\left(\frac{3J_ix}{2\varepsilon_0\beta}\right)^{2/3},\qquad
V=\frac35\left(\frac{3J_i}{2\varepsilon_0\beta}\right)^{2/3}s^{5/3}.
\end{equation}
This gives the same powers with $C_{\rm st}=\frac23\left(\frac53\right)^{3/2}/\sqrt\pi=0.809$. At equal $V$, $s$, $\lambda$ and $M$ the rf sheath passes 2.07 times the ion current. The cause is partial neutralization. Since $dg/d\phi=\phi\sin\phi$, the mean field obeys $d\bar E/dx=(en/\varepsilon_0)(\phi/\pi)$: an ion charge counts for the fraction $\phi/\pi$ of the period during which electrons are absent.

\section*{(e) Which voltage belongs in the law?}

\emph{Find the fundamental amplitude $V_1$ and the peak voltage, and the constants that go with them.}

\textbf{Solution.} At phase $\theta=\omega t\in[0,\pi]$ the field (\ref{field}) extends over $\phi>\theta$:
\begin{equation}
V(\theta)=\frac{AK}{\varepsilon_0}\int_\theta^\pi(\cos\theta-\cos\phi)\sin\phi\,\sqrt g\,d\phi .
\end{equation}
It is largest at $\theta=0$ and vanishes at $\theta=\pi$. As $V(\theta)$ is even, $V_1=(2/\pi)\int_0^\pi V\cos\theta\,d\theta$. Exchanging the order of integration leaves the inner integral
\begin{equation}
\int_0^\phi(\cos\theta-\cos\phi)\cos\theta\,d\theta=\frac\phi2+\frac{\sin2\phi}4-\sin\phi\cos\phi=\frac\phi2-\frac{\sin2\phi}4 ,
\end{equation}
so that
\begin{align}
V_1&=\frac{2AK}{\pi\varepsilon_0}\int_0^\pi\sin\phi\,\sqrt g\left(\frac\phi2-\frac{\sin2\phi}4\right)d\phi=1.279\,V,\\
V_{\rm peak}&=\frac{AK}{\varepsilon_0}\int_0^\pi\sin\phi\,\sqrt g\,(1-\cos\phi)\,d\phi=2.491\,V .
\end{align}
The numbers follow by quadrature and division by $V=AKI_3/\pi\varepsilon_0$. The waveform does not depend on the parameters, so the powers in (\ref{law}) survive a change of voltage measure. The constant becomes $1.678/1.279^{3/2}=1.160$ with $V_1$, and $0.427$ with $V_{\rm peak}$.

\section*{(f) How does the law fail at finite $\lambda/s$?}

\emph{Find the form of the leading correction in $r=\lambda/s$, and the law for $\lambda\gg s$. Let the ions enter at rest.}

\textbf{Solution.} Charge exchange conserves the ion flux $J_i/e$, so $J_i/(e\lambda)$ ions are born per unit volume and time. Summing over birthplaces $x'$,
\begin{equation}
n(x)=\frac{J_i}{e}\left[\int_0^x\frac{e^{-(x-x')/\lambda}}{\lambda\,v(x',x)}\,dx'+\frac{e^{-x/\lambda}}{v(0,x)}\right],
\label{nonlocal}
\end{equation}
where $v(x',x)$ is the speed at $x$ after free fall from rest at $x'$.

\textbf{Small $r$.} Let $\ell=x-x'$, and let $a$ and $a'$ be the mean acceleration and its gradient at $x$. Then $v^2\simeq2a\ell-a'\ell^2$, and
\begin{equation}
\frac1v\simeq\frac1{\sqrt{2a\ell}}\left(1+\frac{a'\ell}{4a}\right).
\end{equation}
With the weight $e^{-\ell/\lambda}/\lambda$ the averages are $\langle\ell^{-1/2}\rangle=\sqrt{\pi/\lambda}$ and $\langle\ell^{1/2}\rangle=\sqrt{\pi\lambda}/2$. The density thus exceeds $J_i/(eu)$ by the factor $1+\lambda\bar E'/(8\bar E)$. At fixed $A$, $J_i$ and $\lambda$, $dx/d\phi=A\sin\phi/(en)$ shrinks by the same factor, and the sheath loses the thickness $(\lambda/8)\int(\bar E'/\bar E)\,dx$. The expansion holds down to $x\sim\lambda$. There $\bar E\propto x^{6/7}$, so the integral is $\frac67\ln(s/\lambda)$ plus a constant:
\begin{equation}
\Delta s=-\lambda\left[\tfrac{3}{28}\ln(s/\lambda)+c\right].
\end{equation}
The constant $c$ includes the layer $x\lesssim\lambda$, where the ions have not yet reached their drift speed. The voltage changes by $-(\lambda/8)\int\bar E'dx$, which has no logarithm. Since $C\propto s^{5/2}V^{-3/2}$ at fixed $J_i$ and $\lambda$, this model gives to leading order
\begin{equation}
C(r)\simeq C\left\{1-r\left[\tfrac{15}{56}\ln(1/r)+b\right]\right\}.
\end{equation}
To find $b$, (\ref{nonlocal}) was solved together with $dx/d\phi=A\sin\phi/(en)$ by fixed-point iteration on a grid in $\phi$. The coefficient is 1.54, 1.60 and 1.64 at $r=0.04$, 0.02 and 0.01, which is about 8, 5 and 2.6\,\% below $C$. Fitting the last two values with the limit and $b$ both free gives the limit 1.68, in agreement with $C$, and $b$ near 1.3. This fit is biased low, because it omits higher terms in $r$ and is sensitive to small grid errors. With the limit held at $C$, the effective $b$ rises from 1.33 at $r=0.01$ to 1.39 at $r=0.0003$, so $b\simeq1.4$.

\textbf{Large $r$.} Without collisions $v\,dv/dx=e\bar E/M$ and $en=J_i/v$, so $dx/d\phi=(A/J_i)\,v\sin\phi$. Hence
\begin{equation}
\frac{dv}{d\phi}=k\sin\phi\,g,\qquad k=\frac{eA^2}{\pi\varepsilon_0MJ_i},\qquad v=kF(\phi),\quad F=\int_0^\phi\sin\phi'\,g(\phi')\,d\phi' .
\end{equation}
Two integrals are needed:
\begin{align}
F(\pi)&=\int_0^\pi\sin^2\phi\,d\phi-\tfrac12\int_0^\pi\phi\sin2\phi\,d\phi=\frac\pi2+\frac\pi4=\frac{3\pi}4,\\
G&=\int_0^\pi F\sin\phi\,d\phi=F(\pi)+\int_0^\pi\sin\phi\cos\phi\,g\,d\phi=\frac{3\pi}4-\frac\pi3=\frac{5\pi}{12}.
\end{align}
The second uses integration by parts, $\int_0^\pi\sin^2\phi\cos\phi\,d\phi=0$ and $\int_0^\pi\phi\sin\phi\cos^2\phi\,d\phi=\pi/3$. With $s=(A/J_i)kG$ and $eV=\frac12Mk^2F(\pi)^2$,
\begin{equation}
\frac{J_is^2}{\varepsilon_0\sqrt{2e/M}\,V^{3/2}}=\frac{2e}{M}\,\frac{A^2G^2}{\varepsilon_0J_ik\,F(\pi)^3}=\frac{2\pi G^2}{F(\pi)^3}=\frac{200}{243}.
\end{equation}
The mean free path has dropped out, and the power of $s$ has changed from $5/2$ to 2.

\section*{(g) A sheath in a capacitive discharge}

\emph{Evaluate the sheath for 27.12\,MHz, 100\,mTorr, 300\,K, $V=200$\,V, $J_i=0.20$\,mA/cm$^2$, $T_e=3$\,eV, a model ion of 40\,u and a charge-exchange cross-section of $10^{-14}$\,cm$^2$. Judge the neglected effects.}

\textbf{Solution.} The gas density $p/k_BT$ is $3.22\times10^{15}$\,cm$^{-3}$, so $\lambda=1/(3.22\times10^{15}\times10^{-14})\,{\rm cm}=0.311$\,mm. In SI units (\ref{law}) gives
\begin{equation}
s=\left[\frac{1.678\,\varepsilon_0}{2.0}\sqrt{\frac{2e\,(3.11\times10^{-4})}{40\,{\rm u}}}\;200^{3/2}\right]^{2/5}=3.67\times10^{-3}\ {\rm m},
\end{equation}
that is 3.67\,mm, with $\lambda/s=0.085$. Equation (\ref{A}) gives $A=0.0938$\,nC/cm$^2$, hence $J_0=\omega A=16.0$\,mA/cm$^2$ and $\bar E(s)=A/\varepsilon_0=1.06$\,kV/cm. The voltage has $V_1=256$\,V and a peak of 498\,V. At the electrode the drift speed is 7.1\,km/s and the local mean impact energy $e\lambda\bar E$ is 33\,eV, far below $eV=200$\,eV.

\textbf{Finite $\lambda/s$ and entry speed.} Solving (\ref{nonlocal}) at fixed $V$, $J_i$ and $\lambda$ gives $s=3.43$\,mm for ions entering at rest, 6.5\,\% below the law. If they enter at the Bohm speed $\sqrt{T_e/M}=2.69$\,km/s, $s=3.62$\,mm, 1.3\,\% below it. The closeness of the last value is a cancellation of two errors. The true entry speed depends on the plasma outside the sheath.

\textbf{Rf ripple.} The mean-field assumption needs a small ratio of ion plasma frequency to $\omega$, here 0.07 at the mean ion density, and a long free flight, here $\omega\lambda/u=7.4$\,rad at the electrode. To size the ripple, 4000 ions were followed with random collisions through the oscillating field of the sheath with Bohm entry. The ion charge $2A$ of that sheath, supplied at the rate $J_i$, implies a mean transit time of 0.946\,$\mu$s; the ions took $0.960\pm0.003\,\mu$s. Their mean impact energy was $31.6\pm0.5$\,eV. The mean-field value is $\int_0^s e\bar E\,e^{-(s-x)/\lambda}dx=30.4$\,eV, since the exponential is the chance that the last free flight includes $x$. The differences of 1.5 and 4\,\% contain the ripple, the time-step error and sampling noise.

\textbf{Smaller terms.} $J_i/J_0$ is 1.3\,\% and $T_e/eV$ is 1.5\,\%. The effect of $T_e$ is larger than this ratio suggests. The sheath cannot collapse fully, since the mean electron current to the electrode must equal $J_i$. For Boltzmann electrons this leaves a residual voltage of about $3T_e/e$, roughly 8\,V or 4\,\% of $V$, which the model omits. The Debye length for the edge density $J_i/(e\sqrt{T_e/M})$ is 0.19\,mm, or 5\,\% of $s$, so the electron edge is not perfectly sharp. A cross-section 30\,\% larger makes the sheath 5\,\% thinner. An SiO$_2$ film of 1\,$\mu$m with relative permittivity 3.9 takes an rf amplitude of 0.027\,V, which is negligible here; steady charging of the film is not treated.

\textbf{Real reactors.} The inputs are model values for a capacitive discharge, not data for one machine. The cross-section is on the high side: for argon ions in argon, charge exchange at these energies has roughly half this value. Then $\lambda$ doubles, the law gives a sheath 15\,\% thicker, and $\lambda/s$ rises to about 0.15, so the finite-$\lambda$ correction grows. SiO$_2$ etching usually uses ions of higher energy than found here, which calls for a higher voltage or a lower pressure. In a gas mixture, one ion with one constant cross-section is a simplification; doubling $M$ at fixed $\lambda$, $V$ and $J_i$ thins the sheath by 13\,\%. Pressure enters the law with the same power as $M$, but it also decides whether the law applies. At 10\,mTorr and the same cross-section $\lambda$ would be 3.1\,mm, comparable with $s$, and the assumption $\lambda\ll s$ behind (\ref{law}) would fail. The frequency matters too. At 2\,MHz and the same ion density the frequency ratio would be about 0.9, and the ions would no longer feel just the mean field.

Numerical values quoted here were computed with a short program.
